**Oxygen sites next to a dopant in randomly doped fluorite hafnia**

For a dopant fraction x on the cation sites, the expected fraction of oxygen sites with at least one dopant among their four nearest cations is f = 1 − (1 − x)⁴, which is 18.549375 % at x = 0.05. The program finds the neighbours from distances in the fluorite lattice and asserts that enumeration of all 16 local occupations agrees with this formula. It also asserts that randomly doped periodic crystals reproduce the mean and the variance of the exposed fraction F, both for independent doping and for a fixed number of dopants. Constructed arrangements give F = 20 % for separated dopants and 5.5 % for a segregated slab, within the general limits x ≤ F ≤ 4x. The Monte Carlo sampler for interacting dopants is compared with an exact Boltzmann sum over all two-dopant arrangements in a crystal of 32 cations. The output also gives the numbers for a capacitor of 39 × 39 × 20 cells and the effects of composition, polar-phase bonding, vacancies and a film face.

## Program and output

```python
"""
Result under test: in fluorite hafnia with a fraction x of cations replaced at
random, the fraction of oxygen sites with at least one dopant among their four
nearest cations is f = 1 - (1-x)^4, about 18.5 percent at x = 0.05.
Symbols: x dopant fraction, q = 1-x, a cubic lattice parameter,
F fraction of exposed oxygen sites in one crystal, f its expected value.
Lengths inside the program are in units of a; energies are in eV.
"""
import itertools
import math
import random
import numpy as np
from scipy.constants import k as k_joule, e as charge
from scipy.spatial import cKDTree

x = 0.05
q = 1 - x
rng = np.random.default_rng(12)
random.seed(34)


def positions(shape):
    cells = np.array(list(itertools.product(*[range(n) for n in shape])), float)
    fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
    holes = np.array(list(itertools.product([.25, .75], repeat=3)))
    cations = (cells[:, None] + fcc).reshape(-1, 3)
    oxygens = (cells[:, None] + holes).reshape(-1, 3)
    return cations, oxygens


def crystal(shape):
    """Periodic crystal; neighbours are found from distances alone."""
    cations, oxygens = positions(shape)
    tree = cKDTree(cations, boxsize=shape)
    distance, index = tree.query(oxygens, k=5)
    cation_index = tree.query(cations, k=13)[1][:, 1:]
    return cations, index[:, :4], cation_index, distance


def exposed(occupied, neighbours):
    return occupied[neighbours].any(axis=1).mean()


# Geometry of the fluorite lattice
cations, near, cation_near, distance = crystal((10, 10, 10))
n_cation, n_oxygen = len(cations), len(near)
assert np.allclose(distance[:, :4], math.sqrt(3) / 4)
assert np.allclose(distance[:, 4], math.sqrt(11) / 4)
assert np.all(np.bincount(near.ravel()) == 8)
assert n_oxygen == 2 * n_cation

# All local occupations, compared with the binomial law and the complement
f = 1 - q**4
local = np.zeros(5)
for pattern in itertools.product([0, 1], repeat=4):
    local[sum(pattern)] += math.prod(x if s else q for s in pattern)
binomial = [math.comb(4, n) * x**n * q**(4 - n) for n in range(5)]
assert np.allclose(local, binomial, atol=1e-14)
assert abs(local[1:].sum() - f) < 1e-14
assert abs(np.arange(5) @ local - 4 * x) < 1e-14

# Sum of covariances from explicit overlaps of neighbour sets
shared = np.isin(near, near[0]).sum(axis=1)
overlaps = np.bincount(shared, minlength=5)
assert list(overlaps[1:]) == [16, 6, 0, 1]
variance_free = (q**4 - q**8) + 6 * (q**6 - q**8) + 16 * (q**7 - q**8)
assert abs(np.sum(q**(8.0 - shared) - q**8) - variance_free) < 1e-9
variance_fixed = variance_free - 32 * x * q**7

# Whole crystals with independent substitution
samples, samples_polar = [], []
three_bonds, four_bonds = near[::2, :3], near[1::2]
for _ in range(2000):
    occupied = rng.random(n_cation) < x
    samples.append(exposed(occupied, near))
    samples_polar.append((exposed(occupied, three_bonds)
                          + exposed(occupied, four_bonds)) / 2)
sample_mean = np.mean(samples)
sample_error = np.std(samples, ddof=1) / math.sqrt(len(samples))
f_polar = ((1 - q**3) + (1 - q**4)) / 2
assert abs(sample_mean - f) < 5 * sample_error
assert abs(np.mean(samples_polar) - f_polar) < 5 * sample_error
assert abs(n_oxygen * np.var(samples, ddof=1) / variance_free - 1) < 0.17

# Whole crystals with a fixed number of dopants


def fixed_formula(n_sites, n_dopants):
    clean = 1.0
    for n in range(4):
        clean *= (n_sites - n_dopants - n) / (n_sites - n)
    return 1 - clean


def random_fixed(n_sites, n_dopants):
    chosen = np.zeros(n_sites, bool)
    chosen[rng.permutation(n_sites)[:n_dopants]] = True
    return chosen


n_dopant = round(x * n_cation)
fixed_samples = [exposed(random_fixed(n_cation, n_dopant), near)
                 for _ in range(2000)]
fixed_error = np.std(fixed_samples, ddof=1) / math.sqrt(2000)
f_fixed = fixed_formula(n_cation, n_dopant)
assert abs(np.mean(fixed_samples) - f_fixed) < 5 * fixed_error
# Tolerance covers sampling error of a variance and terms of order 1/N
assert abs(n_oxygen * np.var(fixed_samples, ddof=1) / variance_fixed - 1) < 0.2

# Exact enumeration of every pair of dopants in a small crystal
small_cations, small_near, small_cation_near, _ = crystal((2, 2, 2))
k_ev = k_joule / charge
temperature = 873.0
test_energy = -0.05
pair_fractions, weights = [], []
for i, j in itertools.combinations(range(len(small_cations)), 2):
    small_occupied = np.zeros(len(small_cations), bool)
    small_occupied[[i, j]] = True
    pair_fractions.append(exposed(small_occupied, small_near))
    energy = test_energy if j in small_cation_near[i] else 0.0
    weights.append(math.exp(-energy / (k_ev * temperature)))
small_exact = np.mean(pair_fractions)
small_formula = fixed_formula(len(small_cations), 2)
small_independent = 1 - (1 - 2 / len(small_cations))**4
assert abs(small_exact - small_formula) < 1e-12
assert abs(small_exact - small_independent) > 0.005

# Bounds valid for every arrangement, approached by constructed crystals
separated = np.zeros(n_cation, bool)
one_sublattice = np.arange(0, n_cation, 4)
separated[rng.choice(one_sublattice, n_dopant, replace=False)] = True
f_separated = exposed(separated, near)
assert abs(f_separated - 4 * x) < 1e-12
long_cations, long_near, _, _ = crystal((2, 2, 100))
slab = long_cations[:, 2] < 4.9
assert abs(slab.mean() - x) < 1e-12
f_segregated = exposed(slab, long_near)
assert x < f_segregated < 1.11 * x
assert abs(slab[long_near].sum(axis=1).mean() - 4 * x) < 1e-12

# Equilibrium sampling with an energy for each nearest-cation dopant pair


def interacting(site_near, oxygen_near, count, pair_energy, moves, every):
    n_sites = len(site_near)
    links = site_near.tolist()
    dopants = random.sample(range(n_sites), count)
    filled = [0] * n_sites
    for site in dopants:
        filled[site] = 1
    values = []
    for move in range(moves):
        slot = random.randrange(count)
        old, new = dopants[slot], random.randrange(n_sites)
        if not filled[new]:
            filled[old] = 0
            before = sum([filled[s] for s in links[old]])
            after = sum([filled[s] for s in links[new]])
            change = pair_energy * (after - before)
            if change <= 0 or random.random() < math.exp(
                    -change / (k_ev * temperature)):
                filled[new] = 1
                dopants[slot] = new
            else:
                filled[old] = 1
        if move >= moves // 5 and move % every == 0:
            values.append(exposed(np.array(filled, bool), oxygen_near))
    return np.mean(values)


small_boltzmann = np.average(pair_fractions, weights=weights)
small_sampled = interacting(small_cation_near, small_near, 2,
                            test_energy, 200000, 20)
assert abs(small_boltzmann - small_exact) > 0.003
assert abs(small_sampled - small_boltzmann) < 0.0015
pair_energy = 0.02
f_attract, f_neutral, f_repel = [
    interacting(cation_near, near, n_dopant, energy, 250000, 1000)
    for energy in (-pair_energy, 0.0, pair_energy)]
assert abs(f_neutral - f_fixed) < 0.001
assert x < f_attract < f_fixed - 0.001
assert f_fixed + 0.001 < f_repel < 4 * x

# Vacancies of trivalent dopants: limits for the remaining oxygen ions
vacancy = x / 4
assert abs(4 * (1 - x) + 3 * x - 2 * 2 * (1 - vacancy)) < 1e-12
f_vacancy_near = (f - vacancy) / (1 - vacancy)
f_vacancy_far = f / (1 - vacancy)
n_vacancy = n_dopant // 2
near_removed, far_removed = [], []
for _ in range(200):
    touched = random_fixed(n_cation, n_dopant)[near].any(axis=1)
    beside = np.flatnonzero(touched)[:n_vacancy]
    away = np.flatnonzero(~touched)[:n_vacancy]
    near_removed.append(np.delete(touched, beside).mean())
    far_removed.append(np.delete(touched, away).mean())
# The mean over 200 crystals has a standard error of about 0.0001
assert abs(np.mean(near_removed) - f_vacancy_near) < 0.001
assert abs(np.mean(far_removed) - f_vacancy_far) < 0.001

# Capacitor and its free face
lattice_nm = 0.51
cells = (39, 39, 20)
n_cells = math.prod(cells)
cap_cations, cap_oxygens = 4 * n_cells, 8 * n_cells
cap_dopants = round(x * cap_cations)
cap_fixed = fixed_formula(cap_cations, cap_dopants)
spread_free = math.sqrt(variance_free / cap_oxygens)
spread_fixed = math.sqrt(variance_fixed / cap_oxygens)
film_cations, film_oxygens = positions((2, 2, cells[2]))
film_tree = cKDTree(film_cations, boxsize=[2, 2, 0])
coordination = film_tree.query_ball_point(film_oxygens, 0.5,
                                          return_length=True)
assert set(coordination.tolist()) == {2, 4}
face_share = np.mean(coordination == 2)
assert abs(face_share - 1 / (2 * cells[2])) < 1e-12
f_film = np.mean(1 - q**coordination.astype(float))
assert abs(f_film - (f - face_share * (q**2 - q**4))) < 1e-12


def show(label, value, unit="%", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Dopant fraction x", 100 * x, digits=1)
show("Nearest cation distance / a", distance[0, 0], "(no unit)", 4)
show("Next cation distance / a", distance[0, 4], "(no unit)", 4)
for number, probability in enumerate(local):
    show(f"Sites with {number} dopants", 100 * probability, digits=6)
show("Expected exposed fraction f", 100 * f, digits=6)
show("Mean dopants per oxygen site", 4 * x, "(no unit)", 2)
show("Lattice sampling, mean F", 100 * sample_mean)
show("Lattice sampling, standard error", 100 * sample_error)
print("Other sites sharing 1, 2 cations:", overlaps[1], overlaps[2], "sites")
show("N_O Var(F), independent doping", variance_free, "(no unit)", 5)
show("N_O Var(F), fixed composition", variance_fixed, "(no unit)", 5)
print("Small crystal:", len(small_cations), "cations, 2 dopants")
show("Small crystal, all arrangements", 100 * small_exact)
show("Small crystal, independent formula", 100 * small_independent)
show("Separated dopants, F", 100 * f_separated)
show("Segregated slab, F", 100 * f_segregated)
show("Lattice parameter a (rough)", lattice_nm, "nm", 2)
print("Capacitor cells:", *cells, "(number along each edge)")
show("Capacitor width", cells[0] * lattice_nm, "nm", 2)
show("Capacitor thickness", cells[2] * lattice_nm, "nm", 2)
print("Capacitor cation sites:", cap_cations, "sites")
print("Capacitor dopants:", cap_dopants, "atoms")
print("Capacitor oxygen sites:", cap_oxygens, "sites")
print("Expected exposed oxygen sites:", round(f * cap_oxygens), "sites")
show("Capacitor f at fixed dopant number", 100 * cap_fixed, digits=5)
show("Spread of F, independent doping", 100 * spread_free, "% points")
show("Spread of F, fixed composition", 100 * spread_fixed, "% points")
show("f at x = 4.5 %", 100 * (1 - (1 - 0.045)**4))
show("f at x = 5.5 %", 100 * (1 - (1 - 0.055)**4))
show("Pair energy magnitude", pair_energy, "eV", 2)
show("Equilibration temperature", temperature, "K", 0)
show("Thermal energy", k_ev * temperature, "eV", 4)
show("F with attraction", 100 * f_attract, digits=2)
show("F with zero pair energy", 100 * f_neutral, digits=2)
show("F with repulsion", 100 * f_repel, digits=2)
show("Polar phase, bonded cations only", 100 * f_polar)
show("Vacant oxygen sites, trivalent dopant", 100 * vacancy)
show("Remaining ions, vacancies near dopants", 100 * f_vacancy_near)
show("Remaining ions, vacancies far away", 100 * f_vacancy_far)
show("Oxygen sites with two cations at face", 100 * face_share)
show("f including film face", 100 * f_film)
print("ALL CHECKS PASSED")
```

Printed output:

```
Dopant fraction x: 5.0 %
Nearest cation distance / a: 0.4330 (no unit)
Next cation distance / a: 0.8292 (no unit)
Sites with 0 dopants: 81.450625 %
Sites with 1 dopants: 17.147500 %
Sites with 2 dopants: 1.353750 %
Sites with 3 dopants: 0.047500 %
Sites with 4 dopants: 0.000625 %
Expected exposed fraction f: 18.549375 %
Mean dopants per oxygen site: 0.20 (no unit)
Lattice sampling, mean F: 18.557 %
Lattice sampling, standard error: 0.026 %
Other sites sharing 1, 2 cations: 16 6 sites
N_O Var(F), independent doping: 1.13978 (no unit)
N_O Var(F), fixed composition: 0.02244 (no unit)
Small crystal: 32 cations, 2 dopants
Small crystal, all arrangements: 23.790 %
Small crystal, independent formula: 22.752 %
Separated dopants, F: 20.000 %
Segregated slab, F: 5.500 %
Lattice parameter a (rough): 0.51 nm
Capacitor cells: 39 39 20 (number along each edge)
Capacitor width: 19.89 nm
Capacitor thickness: 10.20 nm
Capacitor cation sites: 121680 sites
Capacitor dopants: 6084 atoms
Capacitor oxygen sites: 243360 sites
Expected exposed oxygen sites: 45142 sites
Capacitor f at fixed dopant number: 18.54959 %
Spread of F, independent doping: 0.216 % points
Spread of F, fixed composition: 0.030 % points
f at x = 4.5 %: 16.821 %
f at x = 5.5 %: 20.251 %
Pair energy magnitude: 0.02 eV
Equilibration temperature: 873 K
Thermal energy: 0.0752 eV
F with attraction: 18.18 %
F with zero pair energy: 18.56 %
F with repulsion: 18.83 %
Polar phase, bonded cations only: 16.406 %
Vacant oxygen sites, trivalent dopant: 1.250 %
Remaining ions, vacancies near dopants: 17.518 %
Remaining ions, vacancies far away: 18.784 %
Oxygen sites with two cations at face: 2.500 %
f including film face: 18.329 %
ALL CHECKS PASSED
```
